# The Keesom interaction as a free energy

**Problem.** Two polar molecules with permanent dipole moments $\mu_1$ and $\mu_2$ rotate at a fixed distance $r$ in a dilute gas at temperature $T$.

- (a) Write their interaction energy as a function of orientation.
- (b) Show that the orientational average of the Boltzmann factor defines a free energy $w(r,T)$, and that $w$ is the potential of the mean force.
- (c) Find the moments of the interaction energy for free rotation.
- (d) Obtain $w$ for weak coupling, with its first correction.
- (e) Split $w$ into an energy and an entropy term.
- (f) Account for the factor between the mean energy and $w$.
- (g) Evaluate the results for a model of the CH₃Cl–CH₃F pair in a gas mixture.

## Premises and conventions

**P1.** Each molecule is a rigid, nonlinear body with a point dipole at its centre of mass. The dipole is $\boldsymbol\mu_i=\mu_i\mathbf e_i$, where $\mathbf e_i$ is a unit vector fixed in the body. The magnitude $\mu_i$ is constant, so the molecules are not polarisable.

**P2.** The two molecules lie in vacuum, and their interaction is the electrostatic energy of the two dipoles. The rest of the gas acts as a heat bath and adds no term to the energy of the pair.

**P3.** The motion is classical, and the pair is in canonical equilibrium at temperature $T$.

**P4.** The coupling is weak:

$$x\equiv\frac{U_{\mathrm d}}{kT}\ll1,\qquad U_{\mathrm d}\equiv\frac{\mu_1\mu_2}{4\pi\varepsilon_0r^3}.\tag{1}$$

Premise P4 enters where a series in $x$ is truncated. Equation (10), in which the separation varies, assumes a hard core and a finite container in addition to P1–P3. Every other relation below follows from P1–P3 and holds for any $x>0$.

SI units are used, $k$ is the Boltzmann constant and $\beta=1/kT$. The unit vector $\mathbf n$ points from molecule 1 to molecule 2 and serves as the polar axis for both. The energy, free energy and entropy of the pair are measured from their values at infinite separation and the same temperature. A negative radial force is an attraction.

## (a) The interaction energy

At position $\mathbf R$ from its centre, dipole 1 produces the electrostatic potential

$$\Phi(\mathbf R)=\frac{\boldsymbol\mu_1\cdot\mathbf R}{4\pi\varepsilon_0R^3}.$$

A point dipole in this potential has the energy $U=\boldsymbol\mu_2\cdot\nabla\Phi$. The gradient follows from the product rule:

$$\nabla\,\frac{\boldsymbol\mu_1\cdot\mathbf R}{R^3}=\frac{\boldsymbol\mu_1}{R^3}-\frac{3(\boldsymbol\mu_1\cdot\mathbf R)\,\mathbf R}{R^5}.$$

Setting $\mathbf R=r\mathbf n$ separates the energy into a radial and an angular factor:

$$U=U_{\mathrm d}\,f,\qquad f=\mathbf e_1\cdot\mathbf e_2-3(\mathbf e_1\cdot\mathbf n)(\mathbf e_2\cdot\mathbf n).\tag{2}$$

Let $\theta_i$ and $\phi_i$ be the polar and azimuthal angles of $\mathbf e_i$, and put $\phi=\phi_1-\phi_2$. Then $\mathbf e_i\cdot\mathbf n=\cos\theta_i$ and $\mathbf e_1\cdot\mathbf e_2=\sin\theta_1\sin\theta_2\cos\phi+\cos\theta_1\cos\theta_2$, so that

$$f=\sin\theta_1\sin\theta_2\cos\phi-2\cos\theta_1\cos\theta_2.\tag{3}$$

A second form of $f$ is needed for the higher moments. Write $f=\mathbf b\cdot\mathbf e_2$ with $\mathbf b=\mathbf e_1-3c\,\mathbf n$ and $c=\cos\theta_1$. The squared length of $\mathbf b$ is $1-6c^2+9c^2=1+3c^2$. If $t$ is the cosine of the angle between $\mathbf b$ and $\mathbf e_2$,

$$f=s\,t,\qquad s=\sqrt{1+3c^2}.\tag{4}$$

Since $s\le2$ and $|t|\le1$, the angular factor obeys $|f|\le2$. It equals $-2$ for collinear dipoles placed head to tail and $+2$ for collinear dipoles placed head to head. Hence $|\beta U|\le2x$, and P4 makes the interaction small compared with $kT$ in every orientation.

## (b) The free energy and the mean force

**The weight of an orientation.** Describe each molecule by Euler angles $(\phi_i,\theta_i,\chi_i)$, with the third body axis along the dipole, so that $\chi_i$ is the angle of rotation about the dipole. Drop the index $i$ for the moment. The body components of the angular velocity are

$$\omega_1=\dot\theta\sin\chi-\dot\phi\sin\theta\cos\chi,\quad\omega_2=\dot\theta\cos\chi+\dot\phi\sin\theta\sin\chi,\quad\omega_3=\dot\phi\cos\theta+\dot\chi.$$

The momentum conjugate to an angle $q$ is $p_q=\mathbf L\cdot\partial\boldsymbol\omega/\partial\dot q$, where $\mathbf L$ is the angular momentum. This gives

$$p_\phi=-L_1\sin\theta\cos\chi+L_2\sin\theta\sin\chi+L_3\cos\theta,\quad p_\theta=L_1\sin\chi+L_2\cos\chi,\quad p_\chi=L_3.$$

The determinant of this linear map has magnitude $\sin\theta$, so $dp_\phi\,dp_\theta\,dp_\chi=\sin\theta\,dL_1\,dL_2\,dL_3$. By P1 the kinetic energy is a quadratic form in $L_1,L_2,L_3$ with constant coefficients. Integrating its Boltzmann factor over the momenta therefore gives $\sin\theta$ times a factor that is independent of the angles and of $r$. The energy $U$ does not contain $\chi_1$ or $\chi_2$, and it contains the azimuths through their difference $\phi$. The normalised average for free rotation is thus

$$\langle A\rangle_0=\frac1{8\pi}\int_0^\pi\!\sin\theta_1\,d\theta_1\int_0^\pi\!\sin\theta_2\,d\theta_2\int_0^{2\pi}\!d\phi\;A.\tag{5}$$

In this average the two dipole directions are independent, and each is uniform on the unit sphere.

**The free energy.** By P3 and the factorisation just found, the rotational partition function of the pair at fixed $r$ is

$$Q(r,T)=q_1(T)\,q_2(T)\,Z,\qquad Z=\langle e^{-\beta U}\rangle_0=\langle e^{-xf}\rangle_0,\tag{6}$$

where $q_1$ and $q_2$ are the partition functions of the free rotors. As $r\to\infty$, $x\to0$ and $Z\to1$. The Helmholtz free energy $-kT\ln Q$, measured from its value at infinite separation, is therefore

$$w(r,T)=-kT\ln Z.\tag{7}$$

The factors $q_1q_2$ cancel in this difference, so the rotational kinetic energy contributes nothing to $w$ or to its derivatives.

At equilibrium the probability density of the orientations, relative to the uniform density of Eq. (5), is

$$p=\frac{e^{-\beta U}}{Z},\qquad\langle p\rangle_0=1.\tag{8}$$

A thermal average is written without the subscript: $\langle A\rangle=\langle pA\rangle_0$.

**The mean force.** At fixed orientations the radial force on molecule 2 is $-\partial U/\partial r$. The weight in Eq. (5) does not depend on $r$, and the integrand is smooth on a bounded domain, so Eq. (7) may be differentiated under the integral:

$$-\frac{\partial w}{\partial r}=\frac{kT}{Z}\left\langle-\beta\,\frac{\partial U}{\partial r}\,e^{-\beta U}\right\rangle_0=\left\langle-\frac{\partial U}{\partial r}\right\rangle\equiv\bar F.\tag{9}$$

Thus $w$ is the **potential of mean force**. Integrating Eq. (9) shows that it equals the reversible work done on the pair in bringing it from infinity to $r$ at constant temperature.

Now hold molecule 1 at the origin and let the centre of molecule 2 move in a finite container, with a spherical hard core that excludes $r<a$ for some $a>0$. The core keeps $x$, and hence $Q$, bounded, so the probability density of the position can be normalised. Outside the core this density is proportional to $Q(r,T)$. Dividing $Q$ by its large-distance limit $q_1q_2$ defines the pair distribution function:

$$g_{12}(r)=Z=e^{-\beta w},\qquad r>a.\tag{10}$$

## (c) Moments for free rotation

**Odd moments.** Reversing one dipole, $\mathbf e_2\to-\mathbf e_2$, leaves the uniform distribution unchanged and reverses the sign of $f$. Every odd moment therefore equals its own negative and vanishes. In particular,

$$\langle U\rangle_0=0.\tag{11}$$

**Second moment.** For a uniform direction, $\cos\theta$ is uniform on $[-1,1]$, and $\phi$ is uniform on $[0,2\pi]$. The elementary averages are

$$\langle\cos^2\theta\rangle_0=\tfrac12\int_{-1}^1c^2\,dc=\tfrac13,\quad\langle\sin^2\theta\rangle_0=\tfrac23,\quad\langle\cos\phi\rangle_0=0,\quad\langle\cos^2\phi\rangle_0=\tfrac12.$$

The square of Eq. (3) is

$$f^2=\sin^2\theta_1\sin^2\theta_2\cos^2\phi-4\sin\theta_1\cos\theta_1\sin\theta_2\cos\theta_2\cos\phi+4\cos^2\theta_1\cos^2\theta_2.$$

The three angles are independent, so the average of each term factorises. The middle term vanishes with $\langle\cos\phi\rangle_0$, and the other two give

$$\langle f^2\rangle_0=\frac23\cdot\frac23\cdot\frac12+4\cdot\frac13\cdot\frac13=\frac29+\frac49=\frac23.$$

Multiplying by $U_{\mathrm d}^2$,

$$\boxed{\langle U^2\rangle_0=\frac23\,\frac{\mu_1^2\mu_2^2}{(4\pi\varepsilon_0)^2r^6}}\tag{12}$$

**Higher even moments.** Use Eq. (4). At fixed $\mathbf e_1$ the vector $\mathbf b$ is fixed and $\mathbf e_2$ is uniform on the sphere, so $t$ is uniform on $[-1,1]$ and $t^{2m}$ averages to $1/(2m+1)$. Because $s$ is even in $c$, the remaining average can be taken over $0\le c\le1$:

$$\langle f^{2m}\rangle_0=\frac1{2m+1}\int_0^1(1+3c^2)^m\,dc.\tag{13}$$

For $m=1$ this gives $\tfrac13(1+1)=\tfrac23$, in agreement with Eq. (12). For $m=2$,

$$\langle f^4\rangle_0=\frac15\int_0^1(1+6c^2+9c^4)\,dc=\frac15\left(1+2+\frac95\right)=\frac{24}{25}.\tag{14}$$

## (d) The potential of mean force

**Any coupling.** The average of $e^{-xst}$ over $t$ is elementary:

$$\frac12\int_{-1}^1e^{-xst}\,dt=\frac{\sinh xs}{xs}.$$

Equation (6) therefore reduces to a single integral,

$$Z(x)=\int_0^1\frac{\sinh xs}{xs}\,dc,\qquad s=\sqrt{1+3c^2}.\tag{15}$$

Distance and temperature enter $Z$ through the single variable $x$.

Since $|f|\le2$, the exponential series for $e^{-xf}$ converges uniformly over all orientations and may be averaged term by term. The odd terms drop out, and the moments of part (c) give

$$Z=1+\frac{x^2}{2!}\cdot\frac23+\frac{x^4}{4!}\cdot\frac{24}{25}+\dots=1+\frac{x^2}{3}+\frac{x^4}{25}+O(x^6).\tag{16}$$

By Eq. (13) the coefficient of every even power is positive. Hence $Z>1$ and $dZ/dx>0$ for $x>0$. The first inequality gives $w<0$. The second, with $x\propto r^{-3}$, shows that $w$ decreases as the molecules approach, so the mean force is attractive at every distance.

**Weak coupling.** Put $y=Z-1$ in $\ln(1+y)=y-\tfrac12y^2+O(y^3)$. With $y^2=x^4/9+O(x^6)$,

$$\ln Z=\frac{x^2}{3}+\left(\frac1{25}-\frac1{18}\right)x^4+O(x^6)=\frac{x^2}{3}-\frac{7x^4}{450}+O(x^6).\tag{17}$$

The function $Z$ is analytic and $Z(0)=1$, so this series converges in a neighbourhood of $x=0$ and may be differentiated there term by term.

Under P4 the first term is kept. Inserting it in Eq. (7) gives the **Keesom free energy**

$$\boxed{w_{\mathrm K}=-\frac{kT\,x^2}{3}=-\frac{\langle U^2\rangle_0}{2kT}=-\frac{\mu_1^2\mu_2^2}{3(4\pi\varepsilon_0)^2\,kT\,r^6}}\tag{18}$$

The second term of Eq. (17) supplies the first correction:

$$w=w_{\mathrm K}\left[1-\frac{7x^2}{150}+O(x^4)\right].\tag{19}$$

The dependence on $r^{-6}$ arises because the term linear in $U\propto r^{-3}$ vanishes by Eq. (11), which leaves the quadratic term as the first contribution.

Write $w_{\mathrm K}=-C_{12}/r^6$, with

$$C_{12}=\frac{\mu_1^2\mu_2^2}{3(4\pi\varepsilon_0)^2kT}.\tag{20}$$

The coefficients $C_{11}$ and $C_{22}$ of the two like pairs contain $\mu_1^4$ and $\mu_2^4$ in place of $\mu_1^2\mu_2^2$. At a common temperature the unlike pair therefore obeys $C_{12}=\sqrt{C_{11}C_{22}}$.

## (e) Energy and entropy

**Mean energy.** Differentiating Eq. (6) with respect to $\beta$ at fixed $r$ brings down a factor $-U$. Since $x=\beta U_{\mathrm d}$, the operator $\beta\,\partial/\partial\beta$ equals $x\,d/dx$, and

$$E\equiv\langle U\rangle=-\frac{\partial\ln Z}{\partial\beta}=-kT\,x\,\frac{d\ln Z}{dx}.\tag{21}$$

For any coupling, differentiation of Eq. (15) under the integral turns this into

$$E=-\frac{kT}{Z}\int_0^1\left(\cosh xs-\frac{\sinh xs}{xs}\right)dc.\tag{22}$$

For weak coupling, apply $x\,d/dx$ to Eq. (17). It multiplies the quadratic term by 2 and the quartic term by 4:

$$E=-kT\left[\frac{2x^2}{3}-\frac{14x^4}{225}+O(x^6)\right]=2w_{\mathrm K}\left[1-\frac{7x^2}{75}+O(x^4)\right].\tag{23}$$

**Entropy.** The entropy change on bringing the pair from infinity to $r$ is $\Delta S=-(\partial w/\partial T)_r$. Because $T\,\partial x/\partial T=-x$, Eq. (7) gives

$$\Delta S=k\ln Z-k\,x\,\frac{d\ln Z}{dx}=\frac{E-w}{T},\tag{24}$$

which is the relation $w=E-T\Delta S$. Subtracting Eq. (23) from the series for $w$,

$$-T\Delta S=kT\left[\frac{x^2}{3}-\frac{7x^4}{150}+O(x^6)\right]=-w_{\mathrm K}\left[1-\frac{7x^2}{50}+O(x^4)\right].\tag{25}$$

**Result.** Under P1–P4, to leading order in $x$,

$$\boxed{w=w_{\mathrm K},\qquad E=2w_{\mathrm K}=-\frac{2\mu_1^2\mu_2^2}{3(4\pi\varepsilon_0)^2\,kT\,r^6},\qquad-T\Delta S=-w_{\mathrm K}>0}\tag{26}$$

The entropy term cancels half of the lowering of the energy. The leading relative corrections to the three quantities are $-7x^2/150$, $-7x^2/75$ and $-7x^2/50$, and all of them vanish as $x\to0$.

In a reversible isothermal approach the pair receives the work $w$ and the heat $T\Delta S$. By Eq. (26) both equal $w_{\mathrm K}$, which is negative. The energy of the pair thus falls by $2|w_{\mathrm K}|$: one half is delivered as work to the agent that holds the molecules apart, and the other half passes as heat to the bath.

## (f) Origin of the factor 2

**The orientational distribution.** Since $Z=1+O(x^2)$, Eq. (8) becomes

$$p=1-xf+O(x^2).\tag{27}$$

Orientations of negative energy gain probability and those of positive energy lose it, by an amount proportional to $U$. Averaging the energy with this weight gives, to leading order,

$$E=\langle pU\rangle_0=\langle U\rangle_0-\beta\langle U^2\rangle_0=-\frac{\langle U^2\rangle_0}{kT},$$

which is $2w_{\mathrm K}$ by Eq. (18).

The same change of distribution fixes the entropy. Equation (8) gives $\ln p=-\beta U-\ln Z=\beta(w-U)$. Taking the thermal average and comparing with Eq. (24),

$$\Delta S=-k\,\langle p\ln p\rangle_0.\tag{28}$$

For $p>0$ the inequality $p\ln p\ge p-1$ holds, and it is strict where $p\ne1$. The right-hand side averages to zero, and $p$ is not constant for $x>0$. Hence $\Delta S<0$, and with part (d) it follows that $E<w<0$ at any coupling.

For weak coupling write $p=1+\delta$, with $\langle\delta\rangle_0=0$. Then $p\ln p=\delta+\tfrac12\delta^2+O(\delta^3)$, and Eq. (27) gives $\delta=-xf$ to first order. To leading order,

$$-T\Delta S=\frac{kT}{2}\,x^2\langle f^2\rangle_0=\frac{\langle U^2\rangle_0}{2kT}=-w_{\mathrm K}.$$

The partial alignment of the dipoles lowers the energy by $\langle U^2\rangle_0/kT$, and the accompanying loss of orientational entropy raises the free energy by half that amount.

**Switching on the interaction.** Replace $U$ by $\lambda U$, with $0\le\lambda\le1$, and define $w_\lambda=-kT\ln\langle e^{-\beta\lambda U}\rangle_0$. Then $w_0=0$, $w_1=w$ and $dw_\lambda/d\lambda=\langle U\rangle_\lambda$, where the last average is taken with the Boltzmann factor of $\lambda U$. Equation (27), with $\lambda x$ in place of $x$, gives $\langle U\rangle_\lambda=-\lambda\beta\langle U^2\rangle_0$ to leading order. Therefore

$$w=\int_0^1\langle U\rangle_\lambda\,d\lambda=-\beta\langle U^2\rangle_0\int_0^1\lambda\,d\lambda=\frac E2.\tag{29}$$

The factor $\tfrac12$ is the mean value of $\lambda$: the alignment grows in proportion to the coupling that produces it.

**Check by the force.** Since $U\propto r^{-3}$, the radial force in each orientation is $-\partial U/\partial r=3U/r$. Equation (9) then gives, for any coupling,

$$\bar F=\frac{3E}{r}.\tag{30}$$

For weak coupling, differentiation of Eq. (18) gives

$$\bar F=-\frac{\partial w_{\mathrm K}}{\partial r}=\frac{6w_{\mathrm K}}{r}=-\frac{6C_{12}}{r^7}.\tag{31}$$

Equating the two expressions yields $E=2w_{\mathrm K}$ once more. The negative gradient of the mean energy is $12w_{\mathrm K}/r$, twice the mean force. The potential that belongs in the force law (9) and in the distribution (10) is therefore $w$.

## (g) Numerical illustration: a model CH₃Cl–CH₃F pair

Represent CH₃Cl (molecule 1) and CH₃F (molecule 2) by two bodies obeying P1–P3, with the assumed dipole moments $\mu_1$ = 1.9 D and $\mu_2$ = 1.8 D, where 1 D = 3.336 × 10⁻³⁰ C m. The results below belong to this model. Take $T$ = 300 K and $r$ = 0.7 nm.

**Step 1: the coupling.** Equation (1) gives $U_{\mathrm d}$ = 9.97 × 10⁻²² J, while $kT$ = 4.14 × 10⁻²¹ J. Their ratio is $x$ = 0.241, and the expansion parameter of Eq. (17) is $x^2$ = 0.0580.

The coupling can be written $x=(r_0/r)^3$, with $r_0=[\mu_1\mu_2/(4\pi\varepsilon_0kT)]^{1/3}$ = 0.435 nm. For this pair and temperature, P4 is the condition $r^3\gg r_0^3$.

**Step 2: free rotation.** The mean energy is zero by Eq. (11). By Eq. (12) the root-mean-square energy is $\langle U^2\rangle_0^{1/2}$ = 8.14 × 10⁻²² J, or 490 J per mole of pairs.

**Step 3: the Keesom free energy.** Equation (20) gives $C_{12}$ = 9.41 × 10⁻⁷⁸ J m⁶, so that $w_{\mathrm K}=-C_{12}/r^6$ = −8.00 × 10⁻²³ J per pair. By Eq. (31) the mean force is −6.86 × 10⁻¹³ N, an attraction. By Eq. (26) the entropy change is $\Delta S=w_{\mathrm K}/T$, which amounts to −0.161 J K⁻¹ per mole of pairs.

**Step 4: the size of the truncation error.** In the table, the leading order is Eq. (26), and the corrected values include the $x^2$ terms in the brackets of Eqs. (19), (23) and (25). The last column comes from numerical integration of Eqs. (15) and (22), combined with Eqs. (7) and (24), and does not use P4. All entries are in joules per mole of pairs.

| Quantity | Leading order | With first correction | Numerical integration |
|---|---|---|---|
| Free energy $w$ | -48.18 | -48.05 | -48.05 |
| Mean energy $E$ | -96.36 | -95.84 | -95.85 |
| Entropy term $-T\Delta S$ | 48.18 | 47.79 | 47.80 |

The integrated values of $w$, $E$ and $-T\Delta S$ are smaller in magnitude than the leading-order values by 0.27 %, 0.54 % and 0.80 %, respectively. The integrated ratio $E/w$ is 1.995, against the limiting value 2. For a hard core with $a<r$, Eq. (10) gives $g_{12}$ = 1.019, so the mean attraction raises the probability density of the unlike pair at this distance by 1.9 %.

**Answer.** For the model pair, Eq. (26) gives a mean energy of −96.4 J/mol, an entropy term $-T\Delta S$ of +48.2 J/mol and a potential of mean force of −48.2 J/mol, each within 1 % of its integrated value.